WARD IDENTITY AND DIFFUSION POLE: A SIX-BEAM MODEL

Result

Let electrons with a linear spectrum and a constant density of states move with speed v along the six directions ±x, ±y and ±z. For white-noise disorder the ladder sum of this model at small wave vector q and frequency ω is

  Γ(q,ω) = [ħ/(2πNτ²)] / (Dq² − iω),  D = v²τ/3.

The pole at q = 0, ω = 0 follows from a Ward identity between self-energy and ladder. For q along (1,1,1) the model gives Γ in closed form and shows where each factor comes from.

1. Conventions

Time dependence is exp(−iωt). Energies are measured from the Fermi energy. N is the density of states per spin and volume at that energy, v the Fermi velocity, and ∫ₖ stands for ∫d³k/(2π)³. The potential conserves spin, has zero mean and obeys

  ⟨V(r)V(r′)⟩ = U δ(r − r′).

The averaged Green's functions are

  Gᴿ(k,ω) = 1/(ħω − ξₖ − Σᴿ(ω)),  Gᴬ(k) = 1/(−ξₖ − Σᴬ),

with the advanced function taken at the Fermi energy. Two premises define the calculation.

(a) The self-energy is the self-consistent Born one: Σᴿ = U ∫ₖ Gᴿ and Σᴬ = U ∫ₖ Gᴬ.

(b) The two-particle vertex is the sum of all ladders, in which uncrossed impurity lines U connect Gᴿ with Gᴬ. The first term is a single line.

With Π(q,ω) = ∫ₖ Gᴿ(k+q/2,ω) Gᴬ(k−q/2), the ladder is a geometric series:

  Γ = U + UΠU + UΠUΠU + … = U/(1 − UΠ).

It converges for |UΠ| < 1, and the closed form continues it to other values. A pole of Γ is a point where UΠ = 1.

2. The Ward identity at q = 0

Subtracting the two parts of premise (a) gives the Ward identity

  ΔΣ ≡ Σᴿ(ω) − Σᴬ = U ∫ₖ (Gᴿ − Gᴬ).

The inverse Green's functions at equal k differ by ħω − ΔΣ, so

  Gᴿ Gᴬ (ħω − ΔΣ) = Gᴬ − Gᴿ.

Integrate over k and multiply by U. The right side becomes −ΔΣ, hence

  UΠ(0,ω) = −ΔΣ/(ħω − ΔΣ),
  1 − UΠ(0,ω) = ħω/(ħω − ΔΣ).

No particular spectrum ξₖ was used. If ΔΣ tends to −iħ/τ as ω → 0, then Γ(0,ω) tends to U/(−iωτ). The pole sits at ω = 0 because the same U appears in the self-energy and in the ladder.

3. The six-beam model

Let the electrons move along six unit vectors nⱼ: ±x, ±y and ±z. In each beam the states are labelled by ξ from −∞ to ∞, with constant density N/6. Adding a wave vector q shifts ξ by ħv nⱼ·q. The disorder couples all states with the same strength U. Therefore

  ∫ₖ → (N/6) Σⱼ ∫dξ,

where the integral of a single Green's function is taken between symmetric limits that go to infinity.

Self-energy. The integral of Gᴿ over ξ is −iπ, so Σᴿ = −iπNU. Writing this as −iħ/(2τ) defines τ:

  U = ħ/(2πNτ),  ΔΣ = −iħ/τ for every real ω.

One rung. The product Gᴿ Gᴬ has one pole in each half of the complex ξ plane:

  ξ₁ = ħω − ħv nⱼ·q/2 + iħ/(2τ),
  ξ₂ = ħv nⱼ·q/2 − iħ/(2τ).

Closing the contour in the upper half-plane gives 2πi/(ξ₁ − ξ₂). With the mean free path l = vτ,

  UΠ(q,ω) = (1/6) Σⱼ 1/(1 − iωτ + i l nⱼ·q).

Choice of direction. Take q along (1,1,1). Three beams then have nⱼ·q = q/√3 and three have −q/√3. Set s = 1 − iωτ and D = v²τ/3, so that Dq²τ = q²l²/3. The two groups add to

  UΠ = s/(s² + Dq²τ).

Since s² − s = −iωτ(1 − iωτ), the ladder sum is

  Γ(q,ω) = (U/τ) [(1 − iωτ)² + Dq²τ] / [Dq² − iω(1 − iωτ)].

For ql → 0 and ωτ → 0 the numerator bracket tends to 1 and the denominator to Dq² − iω. The prefactor is U/τ = ħ/(2πNτ²). This is the diffusion form stated at the beginning.

Other directions. The beams come in opposite pairs, so terms odd in q cancel. The mean of (nⱼ·q)² over the six beams is q²/3 for any direction of q. To first order in ωτ and second order in ql this gives

  UΠ = 1 + iωτ − q²l²/3,

and the factor 1/3 in D is the mean square of one component of a unit vector.

4. Particle conservation at finite q

The density response of the ladder is F = Π + ΠΓΠ = Π/(1 − UΠ). At finite q the subtraction of Section 2 reads

  Gᴿ Gᴬ (ħω − ħv nⱼ·q + iħ/τ) = Gᴬ − Gᴿ.

Define K as the integral of v nⱼ·q Gᴿ Gᴬ. Integrating the subtraction, multiplying by −i/ħ and using 1/τ = 2πNU/ħ gives

  −iωΠ + iK = (2πN/ħ)(1 − UΠ).

Division by 1 − UΠ turns this into a continuity equation with a source at t = 0:

  −iωF + iJ = 2πN/ħ,  J = K/(1 − UΠ).

J is q times the current along q. For q along (1,1,1) the two groups of beams give K/Π = −iDq²/(1 − iωτ). That is Fick's law with a frequency-dependent coefficient:

  iJ = [D/(1 − iωτ)] q² F.

Inserting it into the continuity equation yields

  F = (2πN/ħ) (1 − iωτ) / [Dq² − iω(1 − iωτ)].

At q = 0 this reduces to (2πN/ħ)/(−iω), the transform of a density that stays constant for t > 0.

5. The poles in closed form

Set ω = −iλ/τ, so that a mode decays as exp(−λt/τ). The denominator vanishes when λ(1 − λ) = Dq²τ:

  λ₋ = [1 − √(1 − 4Dq²τ)]/2,  λ₊ = 1 − λ₋.

For 4Dq²τ < 1 both are real, and a density wave of unit initial amplitude evolves as

  n(t) = [λ₊ exp(−λ₋t/τ) − λ₋ exp(−λ₊t/τ)] / (λ₊ − λ₋).

The slow root is the diffusion pole, λ₋ → Dq²τ as q → 0. The fast root tends to 1: it is the decay of the current within τ. For ql > √3/2 the roots are complex and the density wave oscillates while it decays.

6. Comparison with a spherical Fermi surface

Replace the six beams by all directions, keeping the linear spectrum and constant N. With μ the cosine of the angle to q and s real and positive,

  UΠ = ½ ∫ dμ/(s + iqlμ) = arctan(ql/s)/(ql),  μ from −1 to 1.

The condition UΠ = 1 gives s = ql cot(ql) for 0 < ql < π/2, hence λ = 1 − ql cot(ql). The small-q expansions are

  six beams: λ₋ = (ql)²/3 + (ql)⁴/9 + …
  sphere:    λ = (ql)²/3 + (ql)⁴/45 + …

The first term, Dq²τ, is common to both. The next one depends on the shape of the set of directions.

Values of λ:

  ql = 0.1:  Dq²τ = 0.003333,  six beams 0.003345,  sphere 0.003336
  ql = 0.3:  Dq²τ = 0.030000,  six beams 0.030958,  sphere 0.030182
  ql = 0.6:  Dq²τ = 0.120000,  six beams 0.139445,  sphere 0.122982

7. Numbers for a model of indium tin oxide

Take k_F l = 10 as the condition. The free-electron model used here has an assumed Fermi wave number k_F = 2 nm⁻¹ and an assumed effective mass m of 0.3 free-electron masses. The numbers below belong to this model. With v = ħk_F/m and N = mk_F/(2π²ħ²):

  l = 5.00 nm
  v = 7.72 × 10⁵ m/s
  τ = 6.48 fs
  D = 12.9 cm²/s
  N = 0.399 eV⁻¹ nm⁻³
  U = 0.0405 eV² nm³

The level half-width ħ/(2τ) equals the Fermi energy divided by k_F l, which is 50.8 meV.

These values of v, N and τ now enter the six-beam model. For a density wave with q = 0.04 nm⁻¹ along (1,1,1), ql = 0.200. The diffusion form gives the decay rate Dq² = 2.06 × 10¹² s⁻¹. The closed form gives λ₋/τ = 2.09 × 10¹² s⁻¹, larger by 1.37 percent.

At ω = 0 the closed form gives Γ = 3.08 eV² nm³ and the diffusion form 3.04 eV² nm³. Their ratio is 1 + Dq²τ.

8. What a broken Ward identity does

Suppose the Green's functions receive a larger damping, Σᴿ = −i(1 + δ)ħ/(2τ) with its conjugate for Σᴬ, while the ladder keeps U = ħ/(2πNτ). The self-energy is then no longer U times the integrated Green's function. The rung at q = 0 becomes UΠ = 1/(1 + δ − iωτ), and

  Γ(0,ω) = U (1 + δ − iωτ)/(δ − iωτ).

The pole has moved to ω = −iδ/τ. For δ > 0 the total particle number decays as exp(−δt/τ), although the potential V absorbs nothing.

With an assumed δ = 0.05 and the τ of Section 7, this false loss has a lifetime τ/δ = 130 fs. The density wave of Section 7 has the true lifetime τ/λ₋ = 479 fs, so the false loss is the faster process.

A check for any ladder calculation with premises (a) and (b) follows: compute UΠ at q = 0 and ω → 0 before expanding in q. With damping that stays finite in this limit, the result must be 1. A different value means that the calculation violates the Ward identity of Section 2.